# How oscillations reduce a Green–Kubo contribution to thermal conductivity: test program

```python
# Result under test: a heat-flux correlation C(t) = C0 exp(-t/tau) cos(W t)
# contributes kappa = V C0 tau / (kB T^2) / (1 + x^2), x = W tau,
# to the Green-Kubo conductivity kappa = V/(kB T^2) * integral_0^inf C(t) dt.
# V: volume, T: temperature, C0: flux variance, tau: decay time,
# W: angular frequency. Working units: eV, angstrom, ps, K.
# Example: one pair of phonon branches with rough CeO2-like parameters.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid, trapezoid
from scipy.linalg import expm
from scipy.optimize import minimize_scalar

hbar = const.hbar / const.e * 1e12           # eV ps
kB = const.k / const.e                       # eV/K
to_SI = const.e / (1e-12 * 1e-10)            # eV/(ps A K) -> W/(m K)

# Rough input parameters
T = 300.0
E1, E2 = 0.030, 0.040                        # branch energies, eV
G1, G2 = 0.0010, 0.0016                      # full linewidths, eV
lattice = 5.4                                # cubic lattice constant, A
u = 10.0                                     # inter-branch velocity, A/ps
n_pairs = 1000                               # one pair per primitive cell
cell_volume = lattice**3 / 4
V = n_pairs * cell_volume
kT = kB * T

W = (E2 - E1) / hbar
tau = hbar / ((G1 + G2) / 2)
x = W * tau
E_mean = (E1 + E2) / 2
C0_pair = 2 * u**2 * E_mean**2 * kT**2 / (E1 * E2 * V**2)
C0 = n_pairs * C0_pair
factor = 1 / (1 + x**2)
kappa0 = V * C0 * tau / (kB * T**2)
kappa = kappa0 * factor


def area(envelope, frequency, kind="cos"):
    """Integral of envelope(t) * cos or sin(frequency t), t from 0 to 40 tau."""
    return quad(envelope, 0, 40 * tau, weight=kind, wvar=frequency,
                epsabs=1e-12, epsrel=1e-10, limit=1000)[0]


def decay(t):
    return np.exp(-t / tau)


# Area formula against quadrature, from no oscillation to fast oscillation
for trial_x in (0.0, 0.3, 1.0, 3.0, x):
    numeric = area(decay, trial_x / tau)
    assert abs(numeric / (tau / (1 + trial_x**2)) - 1) < 1e-7

# Running integral, lobe areas and dimensional conductivity on a time grid
t = np.linspace(0, 40 * tau, 400001)
signal = np.exp(-t / tau) * np.cos(W * t)
running = cumulative_trapezoid(signal, t, initial=0)
positive_area = trapezoid(np.maximum(signal, 0), t)
negative_area = trapezoid(np.minimum(signal, 0), t)
kappa_numeric = V / (kB * T**2) * trapezoid(C0 * signal, t)
assert abs(kappa_numeric / kappa - 1) < 1e-5
running_ratio = running / running[-1]
running_formula = 1 - np.exp(-t / tau) * (np.cos(W * t) - x * np.sin(W * t))
assert np.max(np.abs(running_ratio - running_formula)) < 1e-5
overshoot = 1 + x * np.exp(-np.pi / (2 * x))
t_overshoot = np.pi / (2 * W)
assert abs(running_ratio.max() - overshoot) < 1e-4
assert abs(t[np.argmax(running_ratio)] - t_overshoot) < 3 * (t[1] - t[0])
t_settle = tau * np.log(100 * np.sqrt(1 + x**2))
assert np.max(np.abs(running_ratio[t >= t_settle] - 1)) < 0.01 + 1e-5

# Damping time that gives the largest area at fixed W, found numerically
best = minimize_scalar(lambda s: -quad(lambda y: np.exp(-y) * np.cos(W*s*y)*s,
                                       0, 40, limit=1000)[0],
                       bounds=(0.1 / W, 5 / W), method="bounded",
                       options={"xatol": 1e-8})
assert abs(best.x * W - 1) < 1e-3
assert abs(-best.fun * 2 * W - 1) < 1e-6

# A sine part changes the area; the velocity of a bound oscillator gives zero
for b in (-0.2, 0.5, 1 / x):
    numeric = area(decay, W) + b * area(decay, W, "sin")
    assert abs(numeric - tau * (1 + b * x) / (1 + x**2)) < 1e-8
oscillator = np.array([[0, 1], [-(W**2 + 1 / tau**2), -2 / tau]])
for time in (0.1 * tau, 0.7 * tau, 2 * tau):
    velocity = expm(oscillator * time)[1, 1]
    shape = np.exp(-time / tau) * (np.cos(W * time) - np.sin(W * time) / x)
    assert abs(velocity - shape) < 1e-9
bound_area = area(decay, W) - area(decay, W, "sin") / x
assert abs(bound_area) < 1e-8

# Two noise-driven damped modes: does their joint flux give the damped cosine?
rng = np.random.default_rng(7)
samples, steps = 200000, 40
dt = 2 * tau / steps


def complex_noise(mean_square):
    z = rng.standard_normal(samples) + 1j * rng.standard_normal(samples)
    return np.sqrt(mean_square / 2) * z


def flux(a, b):
    return u / V * E_mean * 2 * np.real(np.conj(a) * b)


a1, a2 = complex_noise(kT / E1), complex_noise(kT / E2)
flux_start = flux(a1, a2)
simulated = [np.mean(flux_start**2)]
for _ in range(steps):
    a1 = (a1 * np.exp(-(G1 / 2 + 1j * E1) * dt / hbar)
          + complex_noise(kT / E1 * (1 - np.exp(-G1 * dt / hbar))))
    a2 = (a2 * np.exp(-(G2 / 2 + 1j * E2) * dt / hbar)
          + complex_noise(kT / E2 * (1 - np.exp(-G2 * dt / hbar))))
    simulated.append(np.mean(flux(a1, a2) * flux_start))
times = dt * np.arange(steps + 1)
predicted = C0_pair * np.exp(-times / tau) * np.cos(W * times)
sim_error = np.max(np.abs(np.array(simulated) - predicted)) / C0_pair
# The statistical error of a point is at most about 0.5 percent of C0_pair
assert sim_error < 0.025

# Neglected effect: uniform spread of the gap within +-50 percent
spread = quad(lambda s: 1 / (1 + (s * x)**2), 0.5, 1.5)[0]
spread_change = spread / factor - 1
spread_formula = (np.arctan(1.5 * x) - np.arctan(0.5 * x)) / x
assert abs(spread / spread_formula - 1) < 1e-9

# Neglected effect: quantum statistics, Kubo-transformed level sum
levels = np.arange(120)
n1, n2 = np.meshgrid(levels, levels, indexing="ij")
Z = 1 / ((1 - np.exp(-E1 / kT)) * (1 - np.exp(-E2 / kT)))
p_start = np.exp(-(n1 * E1 + n2 * E2) / kT) / Z
p_end = p_start * np.exp(-(E1 - E2) / kT)
kubo_sum = np.sum((n1 + 1) * n2 * (p_start - p_end)) * kT / (E1 - E2)
occ1, occ2 = 1 / np.expm1(E1 / kT), 1 / np.expm1(E2 / kT)
kubo_formula = kT * (occ1 - occ2) / (E2 - E1)
assert abs(kubo_sum / kubo_formula - 1) < 1e-9
quantum_ratio = kubo_formula / (kT**2 / (E1 * E2))

# Neglected effect: damping with a short memory, flat correlation at t = 0
# Sign and size of the change depend on the assumed envelope and memory time
bandwidth = 0.070                            # rough phonon bandwidth, eV
memory = hbar / bandwidth


def rounded_decay(time):
    return np.exp(-(time - memory * (1 - np.exp(-time / memory))) / tau)


memory_change = area(rounded_decay, W) / area(decay, W) - 1

# Neglected effects: sum-frequency flux of equal amplitude, and a phase error
# Equal amplitude is an assumption: in a flux q1 p2 - p1 q2 the ratio is 1/7.
# Correlation between the sum- and difference-frequency fluxes is left out.
sum_ratio = area(decay, (E1 + E2) / hbar) / area(decay, W)
phase = 0.05
phase_ratio = (np.cos(phase) * area(decay, W)
               - np.sin(phase) * area(decay, W, "sin")) / area(decay, W)
assert abs(phase_ratio - (np.cos(phase) - x * np.sin(phase))) < 1e-6

print("INPUTS (rough CeO2-like values)")
print(f"temperature = {T:.0f} K")
print(f"branch energies = {E1:.3f}, {E2:.3f} eV")
print(f"linewidths = {G1:.4f}, {G2:.4f} eV")
print(f"cubic lattice constant = {lattice:.1f} angstrom")
print(f"inter-branch velocity u = {u:.1f} angstrom/ps")
print(f"pairs in box = {n_pairs}")
print(f"hbar = {hbar:.5e} eV ps")
print(f"kB = {kB:.5e} eV/K")
print("INTERMEDIATE VALUES")
print(f"kB T = {kT:.5f} eV")
print(f"primitive cell volume = {cell_volume:.3f} angstrom^3")
print(f"box volume V = {V:.1f} angstrom^3")
print(f"branch gap = {E2 - E1:.4f} eV")
print(f"mean linewidth = {(G1 + G2) / 2:.4f} eV")
print(f"W = {W:.3f} rad/ps")
print(f"tau = {tau:.4f} ps")
print(f"x = W tau = {x:.4f}")
print(f"C0 = {C0:.4e} eV^2/(angstrom^4 ps^2)")
print("RESULTS")
print(f"reduction factor = {factor:.5f}")
print(f"inverse factor 1+x^2 = {1 / factor:.2f}")
print(f"kappa0, W=0 = {kappa0:.4e} eV/(ps angstrom K)")
print(f"kappa0, W=0 = {kappa0 * to_SI:.4f} W/(m K)")
print(f"kappa = {kappa:.4e} eV/(ps angstrom K)")
print(f"kappa = {kappa * to_SI:.5f} W/(m K)")
print(f"kappa by numerical integral = {kappa_numeric * to_SI:.5f} W/(m K)")
print(f"positive lobes of C/C0 = {positive_area:.5f} ps")
print(f"negative lobes of C/C0 = {negative_area:.5f} ps")
print(f"net area of C/C0 = {running[-1]:.5f} ps")
print(f"running integral, maximum/final = {overshoot:.3f}")
print(f"time of that maximum = {t_overshoot:.4f} ps")
print(f"time for 1 percent accuracy = {t_settle:.3f} ps")
print(f"tau of largest area at this W = {best.x:.4f} ps")
print(f"largest area of C/C0 at this W = {-best.fun:.5f} ps")
for gap in (0.0, 0.0013, 0.003):
    print(f"factor at gap {gap:.4f} eV = {1 / (1 + (gap*tau/hbar)**2):.4f}")
print(f"simulation, largest error/C0 = {100 * sim_error:.2f} percent")
print("NEGLECTED EFFECTS ON KAPPA")
print(f"gap spread +-50 percent: {100 * spread_change:+.1f} percent")
print(f"quantum statistics: {100 * (quantum_ratio - 1):+.1f} percent")
print(f"bandwidth for damping memory = {bandwidth:.3f} eV")
print(f"damping memory time = {memory:.5f} ps")
print(f"damping memory, one assumed form: {100 * memory_change:+.2f} percent")
print(f"sum-frequency flux, if equal amplitude: {100 * sum_ratio:+.2f} percent")
print(f"phase error {phase:.2f} rad: {100 * (phase_ratio - 1):+.1f} percent")
print("ALL CHECKS PASSED")
```

It prints:

```
INPUTS (rough CeO2-like values)
temperature = 300 K
branch energies = 0.030, 0.040 eV
linewidths = 0.0010, 0.0016 eV
cubic lattice constant = 5.4 angstrom
inter-branch velocity u = 10.0 angstrom/ps
pairs in box = 1000
hbar = 6.58212e-04 eV ps
kB = 8.61733e-05 eV/K
INTERMEDIATE VALUES
kB T = 0.02585 eV
primitive cell volume = 39.366 angstrom^3
box volume V = 39366.0 angstrom^3
branch gap = 0.0100 eV
mean linewidth = 0.0013 eV
W = 15.193 rad/ps
tau = 0.5063 ps
x = W tau = 7.6923
C0 = 8.8050e-08 eV^2/(angstrom^4 ps^2)
RESULTS
reduction factor = 0.01662
inverse factor 1+x^2 = 60.17
kappa0, W=0 = 2.2629e-04 eV/(ps angstrom K)
kappa0, W=0 = 0.3626 W/(m K)
kappa = 3.7607e-06 eV/(ps angstrom K)
kappa = 0.00603 W/(m K)
kappa by numerical integral = 0.00603 W/(m K)
positive lobes of C/C0 = 0.16581 ps
negative lobes of C/C0 = -0.15739 ps
net area of C/C0 = 0.00841 ps
running integral, maximum/final = 7.272
time of that maximum = 0.1034 ps
time for 1 percent accuracy = 3.369 ps
tau of largest area at this W = 0.0658 ps
largest area of C/C0 at this W = 0.03291 ps
factor at gap 0.0000 eV = 1.0000
factor at gap 0.0013 eV = 0.5000
factor at gap 0.0030 eV = 0.1581
simulation, largest error/C0 = 0.84 percent
NEGLECTED EFFECTS ON KAPPA
gap spread +-50 percent: +31.4 percent
quantum statistics: -13.7 percent
bandwidth for damping memory = 0.070 eV
damping memory time = 0.00940 ps
damping memory, one assumed form: -0.15 percent
sum-frequency flux, if equal amplitude: +2.07 percent
phase error 0.05 rad: -38.6 percent
ALL CHECKS PASSED
```
